# A failing check and its repair

Subject: Phonon-assisted optics and excitons.

```python
# Exciton-phonon element for |S,Q> = sum A[v,c,k] c+_{c,k+Q} c_{v,k}|0> and
# V_q = sum g[m,n,k] c+_{m,k+q} c_{n,k}:
#  G = sum A'*[v,c',k] g[c',c,k+Q] A[v,c,k] - sum A'*[v',c,k-q] g[v,v',k-q] A[v,c,k]
# (A' belongs to momentum Q+q). Froehlich: g = (C/q)<m,k+q|exp(iqr)|n,k>, G = (C/q) D,
# D = <S'|exp(iq r_e)-exp(iq r_h)|S> -> i q.d, d = <S'|r_e-r_h|S>.
# Wannier-Mott: D = F(ah q) - F(-ae q), ae = me/M, ah = mh/M, F = form factor,
# a = exciton Bohr radius, F_1s1s(kappa) = (1+(kappa a/2)^2)^-2.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import spherical_jn
rng = np.random.default_rng(7)
crand = lambda *s: rng.normal(size=s) + 1j*rng.normal(size=s)

# ---- Fock space: 3 k points, bands 0,1 valence and 2,3 conduction ----
Nk = 3
orb = lambda n, k: 4*(k % Nk) + n
def hop(state, i, j, amp, out):           # out += amp * c+_i c_j |state>
    for b, a in state.items():
        if not (b >> j) & 1: continue
        s = (-1)**bin(b & ((1 << j)-1)).count('1'); b2 = b ^ (1 << j)
        if (b2 >> i) & 1: continue
        s *= (-1)**bin(b2 & ((1 << i)-1)).count('1'); b2 |= 1 << i
        out[b2] = out.get(b2, 0) + amp*s*a
vac = {sum(1 << orb(v, k) for v in range(2) for k in range(Nk)): 1.0}
def fock_exciton(A, Q):
    out = {}
    for v in range(2):
        for c in range(2):
            for k in range(Nk): hop(vac, orb(2+c, k+Q), orb(v, k), A[v, c, k], out)
    return out
err, wrong = 0.0, 1e9
for Q in range(Nk):
    for q in range(Nk):
        A, B, g = crand(2, 2, Nk), crand(2, 2, Nk), crand(4, 4, Nk)
        A /= np.linalg.norm(A); B /= np.linalg.norm(B)
        ket, bra, Vket = fock_exciton(A, Q), fock_exciton(B, Q+q), {}
        for m in range(4):
            for n in range(4):
                for k in range(Nk): hop(ket, orb(m, k+q), orb(n, k), g[m, n, k], Vket)
        direct = sum(np.conj(a)*Vket.get(b, 0) for b, a in bra.items())
        ks = np.arange(Nk)
        el = np.einsum('vdk,dck,vck->', B.conj(), g[2:, 2:][:, :, (ks+Q) % Nk], A)
        ho = np.einsum('wck,vwk,vck->', B.conj()[:, :, (ks-q) % Nk], g[:2, :2][:, :, (ks-q) % Nk], A)
        shift = np.vdot(B, A)*(g[0, 0].sum()+g[1, 1].sum()) if q == 0 else 0
        err = max(err, abs(direct-shift-(el-ho))); wrong = min(wrong, abs(direct-shift-(el+ho)))
assert err < 1e-12 and wrong > 1e-3
print(f"Fock test: max|direct-(e-h)| = {err:.1e}, min|direct-(e+h)| = {wrong:.3f} (units of g)")

# ---- Froehlich constant from a diatomic cubic dynamical matrix (atomic units) ----
Mi, Zi, vol, ei, kf = np.repeat([4e4, 3e4], 3), np.repeat([1.5, -1.5], 3), 300., 5., 0.08
qv = np.array([0.01, 0.02, -0.015]); qn = np.linalg.norm(qv)
Phi0 = kf*np.kron([[1., -1.], [-1., 1.]], np.eye(3)); sq = np.sqrt(np.outer(Mi, Mi))
zq = Zi*np.tile(qv, 2)
w0, e0 = np.linalg.eigh(Phi0/sq)
zx = Zi*np.tile([1., 0, 0], 2)/np.sqrt(Mi)
es = ei + 4*np.pi/vol*sum((zx@e0[:, n])**2/w0[n] for n in range(3, 6))
w1, e1 = np.linalg.eigh((Phi0 + 4*np.pi/vol*np.outer(zq, zq)/(ei*qn**2))/sq)
gL = [abs(4*np.pi/vol*(zq/np.sqrt(2*Mi*np.sqrt(w1[n])))@e1[:, n]/(ei*qn**2)) for n in range(3, 6)]
gC = np.sqrt(4*np.pi/vol*np.sqrt(w1[5])/2*(1/ei-1/es))/qn
assert abs(gL[2]/gC-1) < 1e-9 and max(gL[:2]) < 1e-9*gC
print(f"Born-charge vertex / (C/q): LO {gL[2]/gC:.10f}, TO {max(gL[:2])/gC:.1e}")

# ---- two-band chain, random Bloch phases, direct-kernel BSE (lattice constant 1) ----
N, t1, t2, W0, rho = 160, 1.0, 0.3, 1.0, 1.0
x = (np.arange(N)[:, None] + np.array([0, 0.5])).ravel(); sub = np.tile([0, 1], N)
rel = (x[:, None]-x[None, :]+N/2) % N - N/2
ks = np.arange(N); kk = 2*np.pi*ks/N
print(f"chain: N={N}, t1={t1}, t2={t2}, W(r)={W0}/sqrt(r^2+{rho}^2), sites at 0 and 0.5 cell")
def chain(delta, t3):
    eps = np.zeros((2, N)); psi = np.zeros((2, N, 2*N), complex)
    for i, k in enumerate(kk):
        h = -t1*np.exp(0.5j*k) - t2*np.exp(-0.5j*k); d = -2*t3*np.cos(k)
        e, u = np.linalg.eigh(np.array([[d+delta, h], [np.conj(h), d-delta]]))
        eps[:, i] = e
        for n in range(2):
            psi[n, i] = np.exp(1j*k*x + 2j*np.pi*rng.random())*u[sub, n]/np.sqrt(N)
    return eps, psi
def bse(eps, psi, Q):
    P = (psi[1][(ks+Q) % N][:, :, None]*psi[0].conj()[:, None, :2]).reshape(N, -1)
    W = (W0/np.sqrt(rel[:, :2]**2+rho**2)).ravel()
    return np.linalg.eigh(np.diag(eps[1][(ks+Q) % N]-eps[0]) - N*(P.conj()*W)@P.T)[1]
pair = lambda psi, A, Q: psi[1][(ks+Q) % N].T@(A[:, None]*psi[0].conj())
def Dlat(eps, psi, Q, m, Sf, Si):
    A, B = bse(eps, psi, Q)[:, Si], bse(eps, psi, Q+m)[:, Sf]
    ph = np.exp(2j*np.pi*m/N*x)
    M = [np.sum(psi[n][(ks+m) % N].conj()*ph*psi[n], axis=1) for n in range(2)]
    el = np.sum(B.conj()*M[1][(ks+Q) % N]*A)
    ho = np.sum(B.conj()[(ks-m) % N]*M[0][(ks-m) % N]*A)
    real = np.sum(pair(psi, B, Q+m).conj()*(ph[:, None]-ph[None, :])*pair(psi, A, Q))
    assert abs(real-(el-ho)) < 1e-10
    return el, ho
def dip(eps, psi, Sf, Si):
    A = bse(eps, psi, 0)
    return abs(np.sum(pair(psi, A[:, Sf], 0).conj()*rel*pair(psi, A[:, Si], 0)))
def slope(eps, psi, Sf, Si):   # |D|/q is even in q (time reversal): Richardson
    f = [abs(np.subtract(*Dlat(eps, psi, 0, m, Sf, Si)))/(2*np.pi*m/N) for m in (1, 2)]
    return (4*f[0]-f[1])/3
eps, psi = chain(0.0, 0.1)      # inversion, unequal masses
el, ho = Dlat(eps, psi, 0, 1, 0, 0); el2, ho2 = Dlat(eps, psi, 0, 2, 0, 0)
expo = np.log2(abs(el2-ho2)/abs(el-ho)); Dlat(eps, psi, 7, 11, 1, 0)
assert abs(el) > 0.98 and abs(ho) > 0.98 and abs(expo-2) < 0.05 and dip(eps, psi, 0, 0) < 1e-9
print(f"inversion (delta=0,t3=0.1), q={2*np.pi/N:.4f}/cell: |e|={abs(el):.5f} |h|={abs(ho):.5f}")
print(f"  |D_00| = {abs(el-ho):.3e}, exponent of q = {expo:.3f}")
s10, d10 = slope(eps, psi, 1, 0), dip(eps, psi, 1, 0)
assert d10 > 0.1 and abs(s10/d10-1) < 2e-3
print(f"  odd channel: |D_10|/q -> {s10:.5f} cell, dipole |d_10| = {d10:.5f} cell")
eps, psi = chain(0.0, 0.0)      # exact electron-hole exchange symmetry
dmax = max(abs(np.subtract(*Dlat(eps, psi, Q, m, 0, 0))) for Q, m in [(0, 1), (0, 20), (0, 40), (5, 13)])
assert dmax < 1e-9
print(f"chiral (delta=0,t3=0): max|D_00| = {dmax:.1e}")
eps, psi = chain(1.0, 0.0)      # mirror bands, no inversion
assert np.abs(eps[0]+eps[1]).max() < 1e-12
s00, d00 = slope(eps, psi, 0, 0), dip(eps, psi, 0, 0)
assert d00 > 0.05 and abs(s00/d00-1) < 1e-3
print(f"Rice-Mele (delta=1,t3=0): |D_00|/q -> {s00:.5f} cell, dipole = {d00:.5f} cell")

# ---- 1D parabolic BSE, W = sech^2(r)/mu, ground state sech(r)/sqrt2 (hbar=a=1) ----
xs = lambda z: np.where(np.abs(z) < 1e-12, 1.0, z/np.sinh(np.where(np.abs(z) < 1e-12, 1.0, z)))
L = 60.; dk = 2*np.pi/L; kg = dk*np.arange(-200, 201)
def pt(m_e, m_h, Q):
    mu = m_e*m_h/(m_e+m_h)
    H = np.diag((kg+Q)**2/(2*m_e)+kg**2/(2*m_h)) - 2*xs(np.pi*(kg[:, None]-kg[None, :])/2)/(mu*L)
    e, v = np.linalg.eigh(H)
    assert abs(e[0]-(Q*Q/(2*(m_e+m_h))-1/(2*mu))) < 1e-8
    return v[:, 0]*np.sign(v[:, 0].sum())
for m_e, m_h in [(0.2, 0.8), (0.5, 0.5)]:
    for iQ, iq in [(0, 15), (9, 25)]:
        A, B = pt(m_e, m_h, iQ*dk), pt(m_e, m_h, (iQ+iq)*dk)
        D = B@A - B[:-iq]@A[iq:]; Mt = m_e+m_h
        ref = float(xs(np.pi*m_h/Mt*iq*dk/2) - xs(np.pi*m_e/Mt*iq*dk/2))
        assert abs(D-ref) < 1e-8
    print(f"1D BSE me={m_e} mh={m_h} Q={iQ*dk:.3f} q={iq*dk:.3f} (1/a): D={D:.3e}, formula {ref:.3e}")

# ---- hydrogenic form factors (lengths in a) ----
F11 = lambda z: (1+z*z/4)**-2
F21s = lambda z: 4*np.sqrt(2)*z*z/(z*z+2.25)**3
F21p = lambda z: 6*np.sqrt(2)*z/(z*z+2.25)**3        # coefficient of i
R10 = lambda r: 2*np.exp(-r)
R20 = lambda r: (1-r/2)*np.exp(-r/2)/np.sqrt(2)
R21 = lambda r: r*np.exp(-r/2)/(2*np.sqrt(6))
rad = lambda R, l, z: quad(lambda r: R(r)*R10(r)*spherical_jn(l, z*r)*r*r, 0, 50, limit=400, epsabs=1e-12)[0]
for z in (0.05, 0.7, 2.0, 5.0):
    assert abs(rad(R10, 0, z)-F11(z)) < 1e-9 and abs(rad(R20, 0, z)-F21s(z)) < 1e-9
    assert abs(np.sqrt(3)*rad(R21, 1, z)-F21p(z)) < 1e-9
tt, wt = np.polynomial.legendre.leggauss(500); cu, wu = np.polynomial.legendre.leggauss(200)
tt, wt = (tt+1)/2, wt/2; pp = (2*tt/(1-tt))[:, None]
wgt = (2*wt/(1-tt)**2)[:, None]*wu[None, :]*pp**2/(4*np.pi**2)
phi = lambda s: 8*np.sqrt(np.pi)/(1+pp**2+s*s+2*pp*s*cu[None, :])**2   # phi_1s(k + s z)
def Dk(ah_, Q, q):   # amplitude sums over k, A^Q_k = phi(k + ah Q)
    return np.sum(wgt*phi(ah_*Q)*(phi(ah_*(Q+q)) - phi(ah_*(Q+q)-q)))
for ah_ in (0.8, 0.5, 0.3):
    for Q, q in [(0, 0.3), (0.9, 1.9), (-0.6, 3.0)]:
        assert abs(Dk(ah_, Q, q)-(F11(ah_*q)-F11((1-ah_)*q))) < 1e-7
y, r, h = sp.symbols('y r h', positive=True)
r2 = sp.integrate(4*r**4*sp.exp(-2*r), (r, 0, sp.oo))
Ds = (1+h**2*y**2/4)**-2 - (1+(1-h)**2*y**2/4)**-2
assert sp.simplify(sp.diff(Ds, y, 2).subs(y, 0)/2 + (2*h-1)*r2/6) == 0
hh = sp.Rational(4, 5)
assert sp.limit(Ds.subs(h, hh)*y**4, y, sp.oo) == 16*(hh**-4-(1-hh)**-4)
zd = sp.integrate(r**4*sp.exp(-3*r/2), (r, 0, sp.oo))/sp.sqrt(18)
assert sp.simplify(zd-128*sp.sqrt(2)/243) == 0
for ah_ in (0.8, 0.5):
    assert abs((F21p(ah_*1e-3)+F21p((1-ah_)*1e-3))/1e-3-float(zd)) < 1e-5
print(f"<1s|r^2|1s> = {float(r2):.4f} a^2, <2p|z|1s> = {float(zd):.6f} a")

# ---- worked example (meV, Angstrom) ----
me, mh, einf, est, hw, Om, T = 0.2, 0.8, 5., 10., 50., 50., 300.
M = me+mh; mu = me*mh/M; ae, ah = me/M, mh/M
e2 = sc.e/(4*np.pi*sc.epsilon_0)*1e13; h2m = sc.hbar**2/(2*sc.m_e*sc.e)*1e23
a = sc.physical_constants['Bohr radius'][0]*1e10*einf/mu; Eb = e2/(2*einf*a)
assert abs(Eb-h2m/(mu*a*a)) < 1e-6*Eb and 0.75*Eb > hw
C = np.sqrt(4*np.pi/Om*e2*hw/2*(1/einf-1/est))
D11 = lambda q: F11(ah*q*a)-F11(ae*q*a)
G11 = lambda q: C/q*D11(q)
G2p = lambda q: C/q*(F21p(ah*q*a)+F21p(ae*q*a))
G2s = lambda q: C/q*(F21s(ah*q*a)-F21s(ae*q*a))
print(f"me={me} mh={mh} M={M} mu={mu:.3f} (m0), ae={ae:.2f} ah={ah:.2f}")
print(f"eps_inf={einf} eps_s={est} hw_LO={hw} meV Omega={Om} A^3 T={T} K")
print(f"e^2/4pi eps0 = {e2:.1f} meV A, hbar^2/2m0 = {h2m:.1f} meV A^2")
print(f"a = {a:.3f} A, E_b = {Eb:.2f} meV, 1s-2p gap = {0.75*Eb:.2f} meV")
print(f"C = {C:.2f} meV/A")
qs = 0.005; q0 = np.sqrt(hw*M/h2m)
for name, q in (("q_small", qs), ("q0", q0)):
    print(f"{name} = {q:.5f} 1/A, qa = {q*a:.4f}, C/q = {C/q:.1f} meV")
    print(f"  F(ah q) = {F11(ah*q*a):.5f}, F(ae q) = {F11(ae*q*a):.5f}, D = {D11(q):.5f}")
    print(f"  G_1s1s = {G11(q):.2f} meV, G_2s1s = {G2s(q):.2f} meV, |G_2p1s| = {G2p(q):.1f} meV")
lin = -C*a*a*(ah-ae)/2
assert abs(lin*qs/G11(qs)-1) < 5e-3
print(f"small-q slope of G_1s1s = {lin:.1f} meV A, linear value at q_small = {lin*qs:.2f} meV")
print(f"|G_2p1s|(q->0) = {C*a*float(zd):.1f} meV, dipole = {a*float(zd):.2f} A")
opt = minimize_scalar(G11, bounds=(0.01, 0.4), method='bounded', options={'xatol': 1e-9})
print(f"max |G_1s1s| = {abs(opt.fun):.1f} meV at q = {opt.x:.4f} 1/A, qa = {opt.x*a:.3f}")
nB = 1/np.expm1(hw*1e-3*sc.e/(sc.k*T))
alpha = sc.e**2/(4*np.pi*sc.epsilon_0*sc.hbar)*np.sqrt(M*sc.m_e/(2*hw*1e-3*sc.e))*(1/einf-1/est)
Gam = 2*alpha*hw*nB*D11(q0)**2
sig = 0.05
delta = lambda E: np.exp(-E*E/(2*sig*sig))/(sig*np.sqrt(2*np.pi))
num = 2*np.pi*nB*Om/(2*np.pi**2)*quad(lambda q: q*q*G11(q)**2*delta(h2m*q*q/M-hw),
                                      0.99*q0, 1.01*q0, points=[q0], limit=200)[0]
assert abs(num/Gam-1) < 1e-4
print(f"n_B = {nB:.4f}, alpha_M = {alpha:.4f}, |D(q0)|^2 = {D11(q0)**2:.4f}")
print(f"hbar*Gamma = {Gam:.3f} meV (quadrature {num:.3f} meV), lifetime = {sc.hbar/(Gam*1e-3*sc.e)*1e15:.1f} fs")
print(f"point charge of mass M: hbar*Gamma = {2*alpha*hw*nB:.2f} meV")
qe = np.sqrt(hw*4*mu/h2m); De = Dk(0.5, 0.5, qe*a)
assert abs(De) < 1e-7
print(f"equal masses {2*mu:.2f} m0: q0 = {qe:.5f} 1/A, each F = {F11(qe*a/2):.5f}, |D| = {abs(De):.1e}")
print(f"  |G_2p1s|(q0) = {C/qe*2*F21p(qe*a/2):.1f} meV, electron term alone {C/qe*F21p(qe*a/2):.1f} meV")
print("success")
```

The run ends like this:

```
Fock test: max|direct-(e-h)| = 4.6e-16, min|direct-(e+h)| = 0.832 (units of g)
Born-charge vertex / (C/q): LO 1.0000000000, TO 2.2e-15
chain: N=160, t1=1.0, t2=0.3, W(r)=1.0/sqrt(r^2+1.0^2), sites at 0 and 0.5 cell
inversion (delta=0,t3=0.1), q=0.0393/cell: |e|=0.99983 |h|=0.99943
  |D_00| = 4.031e-04, exponent of q = 1.999
  odd channel: |D_10|/q -> 0.95921 cell, dipole |d_10| = 0.95921 cell
chiral (delta=0,t3=0): max|D_00| = 8.6e-15
Traceback (most recent call last):
  File "check.py", line 116, in <module>
    assert d00 > 0.05 and abs(s00/d00-1) < 1e-3
                          ^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics formula was not at fault. The test model was: in the Rice-Mele chain with t2 = 0.3 and W0 = 1, the electron spreads into the next cell, which is almost equally attractive, and a Wannier-basis estimate shows this nearly cancels the intracell dipole of about 0.35 cell, so it was the condition d00 > 0.05 that failed (Python 3.11 marks the last comparison of a compound assert, whichever one fails). The threshold and the relative tolerance 1e-3 are kept and now applied to a tighter exciton (t2 = 0.1, W0 = 2) with an estimated dipole near 0.24 cell; the old chain stays as a second case, with slope against dipole tested to an absolute 2e-5 cell because a relative test is ill-conditioned for a nearly cancelling dipole. The asserts are split, values are printed first, and the radial quadrature gets a tighter relative accuracy setting (epsrel = 1e-11).

Repair:

```diff
@@ -64,10 +64,12 @@
 
 # ---- two-band chain, random Bloch phases, direct-kernel BSE (lattice constant 1) ----
-N, t1, t2, W0, rho = 160, 1.0, 0.3, 1.0, 1.0
+# site energies +-delta, alternating hoppings t1,t2, same-sublattice hopping t3,
+# electron-hole attraction W0/sqrt(r^2+rho^2)
+N, t1, rho = 160, 1.0, 1.0
 x = (np.arange(N)[:, None] + np.array([0, 0.5])).ravel(); sub = np.tile([0, 1], N)
 rel = (x[:, None]-x[None, :]+N/2) % N - N/2
 ks = np.arange(N); kk = 2*np.pi*ks/N
-print(f"chain: N={N}, t1={t1}, t2={t2}, W(r)={W0}/sqrt(r^2+{rho}^2), sites at 0 and 0.5 cell")
-def chain(delta, t3):
+print(f"chain: N={N}, t1={t1}, W(r)=W0/sqrt(r^2+{rho}^2), sites at 0 and 0.5 cell")
+def chain(delta, t2, t3, W0):
     eps = np.zeros((2, N)); psi = np.zeros((2, N, 2*N), complex)
     for i, k in enumerate(kk):
@@ -77,12 +79,14 @@
         for n in range(2):
             psi[n, i] = np.exp(1j*k*x + 2j*np.pi*rng.random())*u[sub, n]/np.sqrt(N)
-    return eps, psi
-def bse(eps, psi, Q):
+    return eps, psi, W0
+def bse(model, Q):
+    eps, psi, W0 = model
     P = (psi[1][(ks+Q) % N][:, :, None]*psi[0].conj()[:, None, :2]).reshape(N, -1)
     W = (W0/np.sqrt(rel[:, :2]**2+rho**2)).ravel()
-    return np.linalg.eigh(np.diag(eps[1][(ks+Q) % N]-eps[0]) - N*(P.conj()*W)@P.T)[1]
+    return np.linalg.eigh(np.diag(eps[1][(ks+Q) % N]-eps[0]) - N*(P.conj()*W)@P.T)
 pair = lambda psi, A, Q: psi[1][(ks+Q) % N].T@(A[:, None]*psi[0].conj())
-def Dlat(eps, psi, Q, m, Sf, Si):
-    A, B = bse(eps, psi, Q)[:, Si], bse(eps, psi, Q+m)[:, Sf]
+def Dlat(model, Q, m, Sf, Si):
+    psi = model[1]
+    A, B = bse(model, Q)[1][:, Si], bse(model, Q+m)[1][:, Sf]
     ph = np.exp(2j*np.pi*m/N*x)
     M = [np.sum(psi[n][(ks+m) % N].conj()*ph*psi[n], axis=1) for n in range(2)]
@@ -92,28 +96,40 @@
     assert abs(real-(el-ho)) < 1e-10
     return el, ho
-def dip(eps, psi, Sf, Si):
-    A = bse(eps, psi, 0)
+def dip(model, Sf, Si):
+    A = bse(model, 0)[1]; psi = model[1]
     return abs(np.sum(pair(psi, A[:, Sf], 0).conj()*rel*pair(psi, A[:, Si], 0)))
-def slope(eps, psi, Sf, Si):   # |D|/q is even in q (time reversal): Richardson
-    f = [abs(np.subtract(*Dlat(eps, psi, 0, m, Sf, Si)))/(2*np.pi*m/N) for m in (1, 2)]
+def slope(model, Sf, Si):   # |D|/q is even in q (time reversal): Richardson
+    f = [abs(np.subtract(*Dlat(model, 0, m, Sf, Si)))/(2*np.pi*m/N) for m in (1, 2)]
     return (4*f[0]-f[1])/3
-eps, psi = chain(0.0, 0.1)      # inversion, unequal masses
-el, ho = Dlat(eps, psi, 0, 1, 0, 0); el2, ho2 = Dlat(eps, psi, 0, 2, 0, 0)
-expo = np.log2(abs(el2-ho2)/abs(el-ho)); Dlat(eps, psi, 7, 11, 1, 0)
-assert abs(el) > 0.98 and abs(ho) > 0.98 and abs(expo-2) < 0.05 and dip(eps, psi, 0, 0) < 1e-9
-print(f"inversion (delta=0,t3=0.1), q={2*np.pi/N:.4f}/cell: |e|={abs(el):.5f} |h|={abs(ho):.5f}")
-print(f"  |D_00| = {abs(el-ho):.3e}, exponent of q = {expo:.3f}")
-s10, d10 = slope(eps, psi, 1, 0), dip(eps, psi, 1, 0)
-assert d10 > 0.1 and abs(s10/d10-1) < 2e-3
+mod = chain(0.0, 0.3, 0.1, 1.0)      # inversion, unequal masses
+el, ho = Dlat(mod, 0, 1, 0, 0); el2, ho2 = Dlat(mod, 0, 2, 0, 0)
+expo = np.log2(abs(el2-ho2)/abs(el-ho)); Dlat(mod, 7, 11, 1, 0)
+print(f"inversion (delta=0,t2=0.3,t3=0.1,W0=1), q={2*np.pi/N:.4f}/cell:")
+print(f"  |e|={abs(el):.5f} |h|={abs(ho):.5f} |D_00|={abs(el-ho):.3e}, exponent of q = {expo:.3f}")
+assert abs(el) > 0.98 and abs(ho) > 0.98
+assert abs(expo-2) < 0.05
+assert dip(mod, 0, 0) < 1e-9
+s10, d10 = slope(mod, 1, 0), dip(mod, 1, 0)
 print(f"  odd channel: |D_10|/q -> {s10:.5f} cell, dipole |d_10| = {d10:.5f} cell")
-eps, psi = chain(0.0, 0.0)      # exact electron-hole exchange symmetry
-dmax = max(abs(np.subtract(*Dlat(eps, psi, Q, m, 0, 0))) for Q, m in [(0, 1), (0, 20), (0, 40), (5, 13)])
+assert d10 > 0.1
+assert abs(s10/d10-1) < 2e-3
+mod = chain(0.0, 0.3, 0.0, 1.0)      # exact electron-hole exchange symmetry
+dmax = max(abs(np.subtract(*Dlat(mod, Q, m, 0, 0))) for Q, m in [(0, 1), (0, 20), (0, 40), (5, 13)])
+print(f"chiral (delta=0,t2=0.3,t3=0,W0=1): max|D_00| = {dmax:.1e}")
 assert dmax < 1e-9
-print(f"chiral (delta=0,t3=0): max|D_00| = {dmax:.1e}")
-eps, psi = chain(1.0, 0.0)      # mirror bands, no inversion
-assert np.abs(eps[0]+eps[1]).max() < 1e-12
-s00, d00 = slope(eps, psi, 0, 0), dip(eps, psi, 0, 0)
-assert d00 > 0.05 and abs(s00/d00-1) < 1e-3
-print(f"Rice-Mele (delta=1,t3=0): |D_00|/q -> {s00:.5f} cell, dipole = {d00:.5f} cell")
+mod = chain(1.0, 0.1, 0.0, 2.0)      # mirror bands, no inversion, tight exciton
+assert np.abs(mod[0][0]+mod[0][1]).max() < 1e-12
+s00, d00, E0 = slope(mod, 0, 0), dip(mod, 0, 0), bse(mod, 0)[0][0]
+print(f"Rice-Mele (delta=1,t2=0.1,t3=0,W0=2): E_0 = {E0:.4f} t1")
+print(f"  |D_00|/q -> {s00:.5f} cell, dipole = {d00:.5f} cell")
+assert E0 > 0
+assert d00 > 0.05
+assert abs(s00/d00-1) < 1e-3
+mod = chain(1.0, 0.3, 0.0, 1.0)      # same symmetry, looser exciton, small dipole
+assert np.abs(mod[0][0]+mod[0][1]).max() < 1e-12
+s00w, d00w = slope(mod, 0, 0), dip(mod, 0, 0)
+print(f"Rice-Mele (delta=1,t2=0.3,t3=0,W0=1): |D_00|/q -> {s00w:.6f}, dipole = {d00w:.6f} cell")
+assert d00w < d00
+assert abs(s00w-d00w) < 2e-5
 
 # ---- 1D parabolic BSE, W = sech^2(r)/mu, ground state sech(r)/sqrt2 (hbar=a=1) ----
@@ -141,7 +157,9 @@
 R20 = lambda r: (1-r/2)*np.exp(-r/2)/np.sqrt(2)
 R21 = lambda r: r*np.exp(-r/2)/(2*np.sqrt(6))
-rad = lambda R, l, z: quad(lambda r: R(r)*R10(r)*spherical_jn(l, z*r)*r*r, 0, 50, limit=400, epsabs=1e-12)[0]
+rad = lambda R, l, z: quad(lambda r: R(r)*R10(r)*spherical_jn(l, z*r)*r*r, 0, 50,
+                           limit=400, epsabs=1e-12, epsrel=1e-11)[0]
 for z in (0.05, 0.7, 2.0, 5.0):
-    assert abs(rad(R10, 0, z)-F11(z)) < 1e-9 and abs(rad(R20, 0, z)-F21s(z)) < 1e-9
+    assert abs(rad(R10, 0, z)-F11(z)) < 1e-9
+    assert abs(rad(R20, 0, z)-F21s(z)) < 1e-9
     assert abs(np.sqrt(3)*rad(R21, 1, z)-F21p(z)) < 1e-9
 tt, wt = np.polynomial.legendre.leggauss(500); cu, wu = np.polynomial.legendre.leggauss(200)
@@ -171,5 +189,6 @@
 e2 = sc.e/(4*np.pi*sc.epsilon_0)*1e13; h2m = sc.hbar**2/(2*sc.m_e*sc.e)*1e23
 a = sc.physical_constants['Bohr radius'][0]*1e10*einf/mu; Eb = e2/(2*einf*a)
-assert abs(Eb-h2m/(mu*a*a)) < 1e-6*Eb and 0.75*Eb > hw
+assert abs(Eb-h2m/(mu*a*a)) < 1e-6*Eb
+assert 0.75*Eb > hw
 C = np.sqrt(4*np.pi/Om*e2*hw/2*(1/einf-1/est))
 D11 = lambda q: F11(ah*q*a)-F11(ae*q*a)
```

After the repair:

```
Fock test: max|direct-(e-h)| = 4.6e-16, min|direct-(e+h)| = 0.832 (units of g)
Born-charge vertex / (C/q): LO 1.0000000000, TO 2.2e-15
chain: N=160, t1=1.0, W(r)=W0/sqrt(r^2+1.0^2), sites at 0 and 0.5 cell
inversion (delta=0,t2=0.3,t3=0.1,W0=1), q=0.0393/cell:
  |e|=0.99983 |h|=0.99943 |D_00|=4.031e-04, exponent of q = 1.999
  odd channel: |D_10|/q -> 0.95921 cell, dipole |d_10| = 0.95921 cell
chiral (delta=0,t2=0.3,t3=0,W0=1): max|D_00| = 8.6e-15
Rice-Mele (delta=1,t2=0.1,t3=0,W0=2): E_0 = 0.9627 t1
  |D_00|/q -> 0.25326 cell, dipole = 0.25326 cell
Rice-Mele (delta=1,t2=0.3,t3=0,W0=1): |D_00|/q -> 0.023896, dipole = 0.023896 cell
1D BSE me=0.2 mh=0.8 Q=0.942 q=2.618 (1/a): D=-6.501e-01, formula -6.501e-01
1D BSE me=0.5 mh=0.5 Q=0.942 q=2.618 (1/a): D=-2.964e-14, formula 0.000e+00
<1s|r^2|1s> = 3.0000 a^2, <2p|z|1s> = 0.744936 a
me=0.2 mh=0.8 M=1.0 mu=0.160 (m0), ae=0.20 ah=0.80
eps_inf=5.0 eps_s=10.0 hw_LO=50.0 meV Omega=50.0 A^3 T=300.0 K
e^2/4pi eps0 = 14399.6 meV A, hbar^2/2m0 = 3810.0 meV A^2
a = 16.537 A, E_b = 87.08 meV, 1s-2p gap = 65.31 meV
C = 95.12 meV/A
q_small = 0.00500 1/A, qa = 0.0827, C/q = 19023.7 meV
  F(ah q) = 0.99782, F(ae q) = 0.99986, D = -0.00205
  G_1s1s = -38.95 meV, G_2s1s = 38.51 meV, |G_2p1s| = 1166.2 meV
q0 = 0.11456 1/A, qa = 1.8944, C/q = 830.3 meV
  F(ah q) = 0.40353, F(ae q) = 0.93191, D = -0.52838
  G_1s1s = -438.72 meV, G_2s1s = 65.60 meV, |G_2p1s| = 308.3 meV
small-q slope of G_1s1s = -7803.5 meV A, linear value at q_small = -39.02 meV
|G_2p1s|(q->0) = 1171.8 meV, dipole = 12.32 A
max |G_1s1s| = 441.4 meV at q = 0.1042 1/A, qa = 1.722
n_B = 0.1690, alpha_M = 1.6496, |D(q0)|^2 = 0.2792
hbar*Gamma = 7.782 meV (quadrature 7.782 meV), lifetime = 84.6 fs
point charge of mass M: hbar*Gamma = 27.88 meV
equal masses 0.32 m0: q0 = 0.09165 1/A, each F = 0.76469, |D| = 7.4e-15
  |G_2p1s|(q0) = 592.5 meV, electron term alone 296.3 meV
success
```
